# Equilibrium Density Matrix of an Open Junction by Contour Integration: a numerical check

```python
"""
Equilibrium density matrix of an open junction (one spin, orthonormal orbitals).

Result under test:
    D = (i/2pi) (I - I^dagger),
    I = integral over an upper-half-plane path of G(z) f(z) dz
        - 2 pi i kT * sum of G at the enclosed poles of f.
G(z) = [z - H - Sigma(z)]^-1 : retarded Green function of the central region
H     : central Hamiltonian (eV); Sigma : self-energy of two semi-infinite chains
f     : Fermi function with chemical potential MU and thermal energy KT
t     : hopping in the leads and between leads and end sites (eV)
The reference is f(H_total) from diagonalization of a long finite system.
Real-axis quadrature uses E = -2 t cos(theta), with bound states added.
"""
from functools import lru_cache
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants
from scipy.integrate import quad, quad_vec
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

TEMPERATURE = 300.0
KT = constants.k * TEMPERATURE / constants.e
MU = 0.0
t = 1.0
CUT = 30.0        # the line starts CUT*KT below MU
TOP = 40.0        # Fermi tail dropped beyond TOP*KT above MU
SIZE = 6          # chain sites 0..4, side orbital 5
ENDS = np.diag([1.0, 0, 0, 0, 1.0, 0])
ONE = np.eye(SIZE)
DEEP, SIDE, COUPLING = -3.0, -0.03, 0.1


def central_hamiltonian(coupling, flux_link=0.0):
    h = np.zeros((SIZE, SIZE), complex)
    for i in range(4):
        h[i, i + 1] = h[i + 1, i] = t
    h[1, 1], h[5, 5] = DEEP, SIDE
    h[3, 5] = h[5, 3] = coupling
    h[2, 5], h[5, 2] = flux_link, np.conj(flux_link)
    return h


def self_energy(z):
    return (z - np.sqrt(z - 2 * t) * np.sqrt(z + 2 * t)) / 2


def green(h, z):
    z = np.atleast_1d(np.asarray(z, complex))
    sigma = self_energy(z)
    return np.linalg.inv(z[:, None, None] * ONE - h
                         - sigma[:, None, None] * ENDS)


def fermi(z):
    return 1 / (np.exp((z - MU) / KT) + 1)


def density_from(integral):
    return 1j / (2 * np.pi) * (integral - integral.conj().T)


def max_error(a, b):
    return np.abs(a - b).max()


@lru_cache(None)
def gauss_fermi(n):
    """Gauss rule with weight 1/(1+exp(x)) on [-CUT, TOP], by Lanczos."""
    y, w = leggauss(400)
    x = -CUT + (TOP + CUT) * (y + 1) / 2
    weight = w * (TOP + CUT) / 2 * expit(-x)
    basis = [np.sqrt(weight / weight.sum())]
    alpha, beta = [], []
    for _ in range(n):
        v = x * basis[-1]
        alpha.append(basis[-1] @ v)
        block = np.array(basis)
        for _ in range(2):
            v = v - block.T @ (block @ v)
        beta.append(np.linalg.norm(v))
        basis.append(v / beta[-1])
    nodes, vectors = eigh_tridiagonal(np.array(alpha), np.array(beta[:-1]))
    return nodes, weight.sum() * vectors[0] ** 2


def path_geometry(n_pole):
    height = 2 * np.pi * KT * n_pole
    start = MU - CUT * KT
    span = start - E_BOTTOM
    radius = (span**2 + height**2) / (2 * span)
    centre = E_BOTTOM + radius
    return height, radius, centre, np.arctan2(height, start - centre)


def contour_parts(h, n_arc, n_line, n_pole):
    height, radius, centre, angle_end = path_geometry(n_pole)
    y, w = leggauss(n_arc)
    angle = np.pi + (angle_end - np.pi) * (y + 1) / 2
    z = centre + radius * np.exp(1j * angle)
    dz = 1j * (z - centre) * w * (angle_end - np.pi) / 2
    arc = np.einsum('k,kij->ij', dz * fermi(z), green(h, z))
    x, wx = gauss_fermi(n_line)
    line = np.einsum('k,kij->ij', KT * wx,
                     green(h, MU + KT * x + 1j * height))
    z_pole = MU + 1j * np.pi * KT * (2 * np.arange(n_pole) + 1)
    poles = -2j * np.pi * KT * green(h, z_pole).sum(axis=0)
    return np.array([arc, line, poles])


def contour_density(h, n_arc, n_line, n_pole):
    return density_from(contour_parts(h, n_arc, n_line, n_pole).sum(axis=0))


def finite_reference(h, length=400):
    """f(H_total) in the central block, with finite leads."""
    total = np.zeros((SIZE + 2 * length,) * 2, h.dtype)
    total[:SIZE, :SIZE] = h
    for end, first in ((0, SIZE), (4, SIZE + length)):
        total[end, first] = total[first, end] = t
        for i in range(first, first + length - 1):
            total[i, i + 1] = total[i + 1, i] = t
    energy, vectors = np.linalg.eigh(total)
    block = vectors[:SIZE]
    return (block * expit(-(energy - MU) / KT)) @ block.conj().T, energy


def poles_of_green(h):
    """Bound state and nearest resonance from the quadratic eigenproblem."""
    companion = np.block([[-h / t, -(ONE - ENDS)], [ONE, 0 * ONE]])
    m, vectors = np.linalg.eig(companion)
    bound = np.flatnonzero(np.abs(m) > 1 + 1e-8)
    assert len(bound) == 1
    lam = (1 / m[bound[0]]).real
    energy = -t * (lam + 1 / lam)
    u = vectors[SIZE:, bound[0]]
    u = u / np.linalg.norm(u)
    end_weight = (u.conj() @ ENDS @ u).real
    inside = 1 / (1 + lam**2 / (1 - lam**2) * end_weight)
    projector = inside * np.outer(u, u.conj())
    near = [1 / q for q in m if 0.01 < abs(q) < 1 and (1 / q).imag > 0]
    lam_res = min(near, key=abs)
    resonance = -t * (lam_res + 1 / lam_res)
    return energy, inside, projector, resonance, np.log(abs(lam_res))


def band_integrand(h, theta):
    lam = np.exp(1j * theta)
    energy = -2 * t * np.cos(theta)
    g = np.linalg.inv(energy[:, None, None] * ONE - h
                      + t * lam[:, None, None] * ENDS)
    spectral = 1j * (g - g.conj().transpose(0, 2, 1))
    factor = expit(-(energy - MU) / KT) * 2 * t * np.sin(theta) / (2 * np.pi)
    return factor[:, None, None] * spectral


def midpoint_band(h, n):
    theta = (np.arange(n) + 0.5) * np.pi / n
    theta = theta[expit((2 * t * np.cos(theta) + MU) / KT) > 1e-16]
    return band_integrand(h, theta).sum(axis=0) * np.pi / n, len(theta)


def stable_cost(costs, errors, tolerance):
    """Cost from which all larger scanned grids stay below the tolerance."""
    bad = [i for i, e in enumerate(errors) if e >= tolerance]
    first = bad[-1] + 1 if bad else 0
    assert first < len(costs), "tolerance not reached in the scan"
    return costs[first]


H = central_hamiltonian(COUPLING)
row_sum = np.abs(H - np.diag(np.diag(H))).sum(axis=1) + t * np.diag(ENDS)
SPECTRUM_FLOOR = min((np.diag(H).real - row_sum).min(), -2 * t)
E_BOTTOM = SPECTRUM_FLOOR - 1.0

# Lead function against the corner of the inverse of a long finite chain
chain = t * (np.eye(400, k=1) + np.eye(400, k=-1))
for z in (0.3 + 0.2j, -3.0 + 0.0j):
    corner = np.linalg.inv(z * np.eye(400) - chain)[0, 0]
    assert abs(corner - self_energy(z) / t**2) < 1e-11

# Residue of the Fermi function, from a small circle around its first pole
circle = 0.5 * KT * np.exp(2j * np.pi * np.arange(64) / 64)
residue = np.mean(fermi(MU + 1j * np.pi * KT + circle) * circle)
assert abs(residue + KT) < 1e-12

# Gauss rule with Fermi weight against adaptive quadrature
x_rule, w_rule = gauss_fermi(16)
direct = quad(lambda x: np.cos(x / 5) * expit(-x), -CUT, TOP,
              epsabs=1e-11, limit=300)[0]
assert abs(w_rule @ np.cos(x_rule / 5) - direct) < 1e-8

# Main result against diagonalization, and independence of the path
reference, levels = finite_reference(H)
assert max_error(contour_density(H, 60, 30, 4), reference) < 1e-11
assert max_error(contour_density(H, 80, 40, 2),
                 contour_density(H, 60, 30, 8)) < 1e-10

# Bound state against the finite system
e_bound, inside, bound_part, resonance, distance = poles_of_green(H)
assert abs(levels[0] - e_bound) < 1e-10 and levels[1] > -2 * t
assert levels[0] > SPECTRUM_FLOOR
bound_density = bound_part * expit(-(e_bound - MU) / KT)

# Real-axis scan
real_n = list(range(500, 24001, 500))
real_cost, real_error = [], []
for n in real_n:
    band, used = midpoint_band(H, n)
    real_cost.append(used)
    real_error.append(max_error(band + bound_density, reference))
assert real_error[-1] < 1e-10
missing = max_error(midpoint_band(H, 24000)[0], reference)
assert missing > 0.1


# Error envelope of the midpoint rule against the resonance distance
def envelope(n0):
    return max(max_error(midpoint_band(H, n)[0] + bound_density, reference)
               for n in range(n0, n0 + 121, 10))


measured_rate = np.log(envelope(4000) / envelope(8000)) / 4000
assert abs(measured_rate / (2 * distance) - 1) < 0.03

# Adaptive real-axis quadrature
theta_top = np.arccos(-(MU + 36.8 * KT) / (2 * t))
adaptive, _, info = quad_vec(
    lambda th: band_integrand(H, np.array([th]))[0].real.ravel(),
    0, theta_top, epsabs=1e-9, epsrel=0, norm='max', full_output=True)
adaptive_error = max_error(adaptive.reshape(SIZE, SIZE) + bound_density,
                           reference)
assert adaptive_error < 1e-8

# Contour scans for several numbers of enclosed poles, with the arc-to-line
# ratio fixed. With a single pole only the last grid scanned meets the
# tightest tolerance, in a passing dip of the error, so that cost is not a
# stable one. Choosing arc and line points separately would make it far lower.
arc_n = list(range(4, 81, 2))
scan = {}
for n_pole in (1, 2, 4, 8, 16):
    errors = [max_error(contour_density(H, n, n // 2, n_pole), reference)
              for n in arc_n]
    scan[n_pole] = ([n + n // 2 + n_pole for n in arc_n], errors)
cost_by_pole = {p: stable_cost(*scan[p], 1e-9) for p in scan}
assert cost_by_pole[1] > cost_by_pole[4]
assert cost_by_pole[4] < info.neval


# Finite broadening: error linear in eta
def broadened_error(eta):
    step = eta / 4
    energy = np.arange(E_BOTTOM, MU + TOP * KT, step)
    weight = step * expit(-(energy - MU) / KT)
    integral = np.einsum('k,kij->ij', weight, green(H, energy + 1j * eta))
    return max_error(density_from(integral), reference), len(energy)


eta_error = {eta: broadened_error(eta) for eta in (0.001, 0.002)}
eta_ratio = eta_error[0.002][0] / eta_error[0.001][0]
assert abs(eta_ratio - 2) < 0.16

# Much narrower resonance: same contour points, same real-axis grids
H_narrow = central_hamiltonian(COUPLING / 10)
ref_narrow, _ = finite_reference(H_narrow)
eb_n, _, part_n, res_narrow, _ = poles_of_green(H_narrow)
narrow_contour = max_error(contour_density(H_narrow, 24, 12, 4), ref_narrow)
narrow_real = max(max_error(midpoint_band(H_narrow, n)[0]
                            + part_n * expit(-(eb_n - MU) / KT), ref_narrow)
                  for n in (15940, 15970, 16000))
assert narrow_contour < 1e-7 and narrow_real > 1e-3

# Flux through a triangle: G is not symmetric
H_flux = central_hamiltonian(COUPLING, 0.3 * np.exp(0.7j))
ref_flux, _ = finite_reference(H_flux)
integral_flux = contour_parts(H_flux, 60, 30, 4).sum(axis=0)
flux_good = max_error(density_from(integral_flux), ref_flux)
flux_bad = max_error(-integral_flux.imag / np.pi, ref_flux)
assert flux_good < 1e-11 and flux_bad > 1e-3

# Neglected repulsion: atomic limit of the side orbital, shift of deep site
U = 1.0
number = np.array([0, 1, 1, 2])
state_energy = np.array([0, SIDE, SIDE, 2 * SIDE + U])
boltzmann = np.exp(-(state_energy - MU * number) / KT)
n_atomic = number @ boltzmann / boltzmann.sum()

parts = contour_parts(H, 24, 12, 4)
D = density_from(parts.sum(axis=0))
shares = [density_from(p)[5, 5].real for p in parts]
height, radius, centre, angle_end = path_geometry(4)

print(f"T = {TEMPERATURE:.0f} K, kT = {KT:.6f} eV, mu = {MU:.1f} eV")
print(f"hopping {t:.1f}, deep site {DEEP:.1f}, side orbital {SIDE:.2f},"
      f" side coupling {COUPLING:.2f} eV")
print(f"spectrum floor bound {SPECTRUM_FLOOR:.2f}, path start"
      f" {E_BOTTOM:.2f} eV")
print(f"4 poles: line height {height:.5f} eV, line start"
      f" {MU - CUT * KT:.5f} eV")
print(f"arc centre {centre:.5f} eV, radius {radius:.5f} eV,"
      f" end angle {angle_end:.5f} rad")
print(f"bound state {e_bound:.6f} eV, weight in region {inside:.6f}")
print(f"resonance {resonance.real:.6f} eV, half-width"
      f" {-1000 * resonance.imag:.4f} meV")
print(f"resonance half-width / kT = {-resonance.imag / KT:.4f}")
print("Density matrix, 24 arc + 12 line + 4 pole points (per spin)")
print("occupations 0..5:", " ".join(f"{v:.6f}" for v in np.diag(D).real))
print(f"D01 {D[0, 1].real:.6f}, D12 {D[1, 2].real:.6f},"
      f" D23 {D[2, 3].real:.6f}, D34 {D[3, 4].real:.6f},"
      f" D35 {D[3, 5].real:.6f}")
print(f"electrons in region, both spins: {2 * np.trace(D).real:.6f}")
print(f"side orbital shares: arc {shares[0]:.6f}, line {shares[1]:.6f},"
      f" poles {shares[2]:.6f}")
print(f"max error against diagonalization: {max_error(D, reference):.1e}")
print("Contour, 4 poles: G evaluations, max error")
for n in (4, 8, 12, 16, 20, 24, 32):
    i = arc_n.index(n)
    print(f"  {scan[4][0][i]:4d}  {scan[4][1][i]:.1e}")
print("Real axis, midpoint in theta, bound state added: same columns")
for n in (500, 1000, 2000, 4000, 8000, 16000, 24000):
    i = real_n.index(n)
    print(f"  {real_cost[i]:6d}  {real_error[i]:.1e}")
print("G evaluations for a tolerance: contour (4 poles), real midpoint")
for tol in (1e-3, 1e-6, 1e-9):
    print(f"  {tol:.0e}: {stable_cost(*scan[4], tol)},"
          f" {stable_cost(real_cost, real_error, tol)}")
print(f"adaptive real axis, requested 1e-9: {info.neval} evaluations,"
      f" error {adaptive_error:.1e}")
print("contour cost for 1e-9 in scan (fixed arc/line ratio) by enclosed poles:",
      ", ".join(f"{p}: {c}" for p, c in cost_by_pole.items()))
print(f"midpoint error rate per theta point: measured {measured_rate:.6f},"
      f" predicted {2 * distance:.6f}")
print(f"max error if bound state is omitted: {missing:.6f}")
for eta, (err, count) in eta_error.items():
    print(f"broadening {1000 * eta:.0f} meV: error {err:.6f},"
          f" {count} evaluations")
print(f"error ratio on doubling the broadening: {eta_ratio:.4f}")
print(f"coupling {COUPLING / 10:.2f} eV: half-width"
      f" {-1e6 * res_narrow.imag:.3f} micro-eV")
print(f"  contour error (40 evaluations) {narrow_contour:.1e}")
print(f"  midpoint error (about 16000 theta points) {narrow_real:.1e}")
print(f"flux 0.7 rad: error of (I - I^dagger) form {flux_good:.1e},"
      f" of -Im I/pi {flux_bad:.1e}")
print(f"neglected repulsion, rough U = {U:.1f} eV:")
print(f"  side orbital electrons: model {2 * D[5, 5].real:.4f},"
      f" atomic limit with U {n_atomic:.4f}")
print(f"  mean-field shift of deep site U(n - 1/2):"
      f" {U * (D[1, 1].real - 0.5):.4f} eV")
print("finished without a failed check")
```

Printed output:

```
T = 300 K, kT = 0.025852 eV, mu = 0.0 eV
hopping 1.0, deep site -3.0, side orbital -0.03, side coupling 0.10 eV
spectrum floor bound -5.00, path start -6.00 eV
4 poles: line height 0.64973 eV, line start -0.77556 eV
arc centre -3.34738 eV, radius 2.65262 eV, end angle 0.24746 rad
bound state -3.605571 eV, weight in region 0.992237
resonance -0.027497 eV, half-width 1.6594 meV
resonance half-width / kT = 0.0642
Density matrix, 24 arc + 12 line + 4 pole points (per spin)
occupations 0..5: 0.425925 0.915559 0.424159 0.536229 0.476241 0.739697
D01 -0.163808, D12 -0.164526, D23 -0.384565, D34 -0.274967, D35 -0.048751
electrons in region, both spins: 7.035622
side orbital shares: arc 0.229295, line 0.285127, poles 0.225275
max error against diagonalization: 3.6e-12
Contour, 4 poles: G evaluations, max error
    10  6.8e-03
    16  2.0e-05
    22  1.7e-07
    28  6.4e-10
    34  8.6e-11
    40  3.6e-12
    52  1.2e-14
Real axis, midpoint in theta, bound state added: same columns
     329  3.4e-01
     658  2.0e-01
    1316  4.0e-03
    2632  1.9e-03
    5264  2.5e-06
   10528  4.3e-12
   15792  6.8e-15
G evaluations for a tolerance: contour (4 poles), real midpoint
  1e-03: 13, 2961
  1e-06: 22, 5593
  1e-09: 28, 8225
adaptive real axis, requested 1e-9: 777 evaluations, error 3.8e-14
contour cost for 1e-9 in scan (fixed arc/line ratio) by enclosed poles: 1: 121, 2: 59, 4: 28, 8: 26, 16: 31
midpoint error rate per theta point: measured 0.001661, predicted 0.001660
max error if bound state is omitted: 0.832026
broadening 1 meV: error 0.004313, 28137 evaluations
broadening 2 meV: error 0.008502, 14069 evaluations
error ratio on doubling the broadening: 1.9711
coupling 0.01 eV: half-width 16.828 micro-eV
  contour error (40 evaluations) 3.9e-12
  midpoint error (about 16000 theta points) 6.6e-01
flux 0.7 rad: error of (I - I^dagger) form 3.0e-15, of -Im I/pi 1.6e-01
neglected repulsion, rough U = 1.0 eV:
  side orbital electrons: model 1.4794, atomic limit with U 0.8645
  mean-field shift of deep site U(n - 1/2): 0.4156 eV
finished without a failed check
```
